# Site-local acoustic phonon self-energy and its grid-independent scattering rate: test program

```python
"""
Result under test: in the elastic, equipartition limit (phonon energies far
below kT and neglected in G) acoustic phonons give an electron on a cubic grid
of spacing a the site-local self-energy Sigma_ii = D G_ii. Short-wave phonons
on a fine grid violate this limit and can change Sigma_ii strongly, even where
the plane-wave rate hardly changes. Here
    D = K / a^3,   K = Xi^2 kT / (rho v^2),
and the resulting rate hbar/tau = 2 pi D g_site(E) tends, for every small a,
to the golden-rule value 2 pi K g(E).
Symbols: Xi deformation potential, rho mass density, v sound speed,
g density of states per spin, volume and energy, g_site the same per site,
G electron Green function, W lattice integral of the band-edge shift.
Units inside the program: eV and nm unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import ellipk, i0e

# ---------- rough typical parameters of a silicon conduction valley ----------
temperature = 300.0
xi = 9.0
density_si = 2330.0
sound_si = 9000.0
mass_long, mass_trans = 0.92, 0.19
mass = (mass_long * mass_trans**2) ** (1 / 3)

kT = const.k * temperature / const.e
hbar2_me = const.hbar**2 / const.m_e / const.e * 1e18      # eV nm^2
hbar_v = const.hbar * sound_si / const.e * 1e9             # eV nm
stiffness = density_si * sound_si**2 / const.e * 1e-27     # eV / nm^3
K = xi**2 * kT / stiffness                                 # eV^2 nm^3
energy = 1.5 * kT


def wavevector(E, m=mass):
    return np.sqrt(2 * m * E / hbar2_me)


def bulk_dos(E, m=mass):
    return m * wavevector(E, m) / (2 * np.pi**2 * hbar2_me)


k = wavevector(energy)
gamma = 2 * np.pi * K * bulk_dos(energy)                   # hbar/tau in eV

# ---------- thermal variance of an oscillator, by diagonalization ----------
x = np.linspace(-14, 14, 501)
h = x[1] - x[0]
H_osc = (np.diag(1 / h**2 + x**2 / 2)
         - np.diag(np.full(500, 0.5 / h**2), 1)
         - np.diag(np.full(500, 0.5 / h**2), -1))
levels, states = np.linalg.eigh(H_osc)
boltz = np.exp(-(levels - levels[0]) / 2.0)                # kT = 2 quanta
variance = boltz @ (states**2).T @ x**2 / boltz.sum()
assert abs(variance / (0.5 / np.tanh(0.25)) - 1) < 5e-3    # finite step h


# ---------- site-site correlation of the phonon potential, mode by mode -----
def potential_correlation(a, thermal, n=16):
    q1 = 2 * np.pi * np.fft.fftfreq(n, a)
    qx, qy, qz = np.meshgrid(q1, q1, q1, indexing="ij")
    q = np.maximum(np.sqrt(qx**2 + qy**2 + qz**2), 1e-7)
    volume = (n * a) ** 3
    mode = xi**2 * hbar_v * q / (2 * stiffness * volume)
    mode = mode / np.tanh(hbar_v * q / (2 * thermal))
    return np.fft.fftn(mode).real


hot = 100 * kT
for a in (0.5, 1.0):
    corr = potential_correlation(a, hot)
    D_hot = xi**2 * hot / (stiffness * a**3)
    assert abs(corr[0, 0, 0] / D_hot - 1) < 1e-3
    corr[0, 0, 0] = 0.0
    assert np.max(np.abs(corr)) / D_hot < 1e-3
corr_room = potential_correlation(0.5, kT) / (K / 0.5**3)

# ---------- average of exact Green functions over static site potentials ----
# hopping = 1; two plane waves test that Sigma, at first order in D, does not depend on k
L = 6
ring = 2 * np.eye(L) - np.roll(np.eye(L), 1, 0) - np.roll(np.eye(L), -1, 0)
one = np.eye(L)
H_grid = (np.kron(np.kron(ring, one), one) + np.kron(np.kron(one, ring), one)
          + np.kron(np.kron(one, one), ring))
z = 2.0 + 1.0j
G_site = np.mean(1 / (z - np.linalg.eigvalsh(H_grid)))
sites = L**3
stagger = np.kron((-1.0) ** np.arange(L), np.ones(L * L))
waves = np.column_stack([np.ones(sites), stagger]) / np.sqrt(sites)
wave_energy = np.array([0.0, 4.0])
D_test = 0.02
rng = np.random.default_rng(7)
G_mean = np.zeros(2, complex)
samples = 800
for _ in range(samples):
    V = rng.normal(0, np.sqrt(D_test), sites)
    for sign in (1, -1):
        sol = np.linalg.solve(z * np.eye(sites) - H_grid - np.diag(sign * V),
                              waves.astype(complex))
        G_mean += np.sum(waves * sol, axis=0) / (2 * samples)
sigma_ratio = (z - wave_energy - 1 / G_mean) / (D_test * G_site)
# sampling noise is near 0.4 percent, higher Born orders are below one percent
assert np.all(np.abs(sigma_ratio - 1) < 0.05)


# ---------- density of states of the infinite grid, per site ----------
def site_dos(E, a, m_t=mass, m_l=mass):
    t_t = hbar2_me / (2 * m_t * a**2)
    t_l = hbar2_me / (2 * m_l * a**2)
    assert E < 4 * min(t_t, t_l)

    def layer(theta):
        e = E - 2 * t_l * (1 - np.cos(theta))
        return ellipk(1 - ((e - 4 * t_t) / (4 * t_t)) ** 2) / (2 * np.pi**2 * t_t)

    top = np.arccos(1 - E / (2 * t_l))
    return quad(layer, 0, top, epsabs=1e-13, epsrel=1e-10)[0] / np.pi


# count states of the ellipsoidal band on a k grid
E_count, n_k = 0.1, 120
theta = (np.arange(n_k) + 0.5) * np.pi / n_k
e_t = hbar2_me / mass_trans * (1 - np.cos(theta))
e_l = hbar2_me / mass_long * (1 - np.cos(theta))
band = e_t[:, None, None] + e_t[None, :, None] + e_l[None, None, :]
counted = np.mean(band < E_count)
integrated = quad(lambda e: site_dos(e, 1.0, mass_trans, mass_long),
                  0, E_count, epsrel=1e-7)[0]
assert abs(counted / integrated - 1) < 5e-3                # k-grid counting


# ---------- rate on the grid against the golden rule ----------
def grid_gamma(a, m_t=mass, m_l=mass):
    return 2 * np.pi * (K / a**3) * site_dos(energy, a, m_t, m_l)


spacings = (0.25, 0.5, 1.0, 2.0)
ratios = [grid_gamma(a) / gamma for a in spacings]
assert abs(grid_gamma(0.05) / gamma - 1) < 3e-4
assert abs((ratios[0] - 1) / ((k * spacings[0]) ** 2 / 8) - 1) < 0.03
assert abs(grid_gamma(0.05, mass_trans, mass_long) / gamma - 1) < 5e-4
ellipsoid_ratio = grid_gamma(0.5, mass_trans, mass_long) / gamma


# ---------- golden rule with real phonon energies and occupations ----------
def inelastic_gamma(hv):
    shift = 2 * hv * mass / hbar2_me
    absorb = quad(lambda q: q**2 / np.expm1(hv * q / kT), 0, 2 * k + shift)[0]
    emit = quad(lambda q: q**2 * (1 + 1 / np.expm1(hv * q / kT)),
                0, 2 * k - shift)[0]
    pref = xi**2 * hv / (2 * stiffness) * mass / (hbar2_me * k) / (2 * np.pi)
    return pref * (absorb + emit)


assert abs(inelastic_gamma(1e-3 * hbar_v) / gamma - 1) < 1e-4
assert abs(inelastic_gamma(1e-3 * hbar_v) / grid_gamma(0.05) - 1) < 5e-4
inelastic_ratio = inelastic_gamma(hbar_v) / gamma

# ---------- band-edge shift from the real part ----------
W = quad(lambda s: i0e(s) ** 3, 0, np.inf, limit=200)[0]


def lattice_sum(n):
    c = 1 - np.cos((np.arange(n) + 0.5) * np.pi / n)
    return np.mean(1 / (c[:, None, None] + c[None, :, None] + c[None, None, :]))


assert abs((2 * lattice_sum(80) - lattice_sum(40)) / W - 1) < 1e-3
edge_shift = [-W * K * mass / (hbar2_me * a) for a in spacings]

# ---------- self-consistent broadening, constant edge shift removed ----------
# continuum limit ka -> 0; crossed diagrams, of first order in Gamma/E, are left out
beta = gamma / (2 * np.sqrt(energy))
sigma = 0j
for _ in range(100):
    sigma = -1j * beta * np.sqrt(energy - sigma)
scba_ratio = -2 * sigma.imag / gamma
assert abs(scba_ratio - np.sqrt(1 - (gamma / (4 * energy)) ** 2)) < 1e-10

# ---------- non-parabolic band: k^2/2m = E (1 + alpha E) ----------
alpha = 0.5


def states_below(E):
    return wavevector(E * (1 + alpha * E)) ** 3 / (6 * np.pi**2)


step = 1e-5
nonpar_ratio = ((states_below(energy + step) - states_below(energy - step))
                / (2 * step) / bulk_dos(energy))
assert abs(nonpar_ratio / ((1 + 2 * alpha * energy)
                           * np.sqrt(1 + alpha * energy)) - 1) < 1e-5


# ---------- fixed-energy phonon: g-type intervalley scattering ----------
def fixed_phonon_gamma(E, coupling, quantum):
    strength = hbar_v**2 / stiffness * coupling**2 / (2 * quantum)
    n_ph = 1 / np.expm1(quantum / kT)
    final = n_ph * bulk_dos(E + quantum)
    if E > quantum:
        final += (n_ph + 1) * bulk_dos(E - quantum)
    return 2 * np.pi * strength * final


q_small = 1e-3      # a soft phonon with coupling Xi q must act as acoustic
soft = fixed_phonon_gamma(energy, xi * q_small, hbar_v * q_small)
assert abs(soft / gamma - 1) < 1e-3
g_coupling, g_quantum = 110.0, 0.062
E_high = 0.1
gamma_high = 2 * np.pi * K * bulk_dos(E_high)
g_ratio = fixed_phonon_gamma(energy, g_coupling, g_quantum) / gamma
g_ratio_high = fixed_phonon_gamma(E_high, g_coupling, g_quantum) / gamma_high

# ---------- tensor deformation potential with transverse phonons ----------
xi_d, xi_u, sound_t_si = 1.1, 10.5, 5300.0


def tensor_strength(cos2):
    longitudinal = (xi_d + xi_u * cos2) ** 2
    transverse = xi_u**2 * cos2 * (1 - cos2) * (sound_si / sound_t_si) ** 2
    return (longitudinal + transverse) / xi**2


def real_cos2(c):
    return mass_long * c**2 / (mass_long * c**2 + mass_trans * (1 - c**2))


tensor_ratio = quad(lambda c: tensor_strength(real_cos2(c)), 0, 1)[0]
points = rng.normal(size=(2, 200000, 3))
points /= np.linalg.norm(points, axis=2, keepdims=True)
axis_scale = np.sqrt([mass_trans, mass_trans, mass_long])
dq = (points[0] - points[1]) * axis_scale
sampled = np.mean(tensor_strength(dq[:, 2] ** 2 / np.sum(dq**2, axis=1)))
assert abs(sampled / tensor_ratio - 1) < 0.01              # sampling noise

# ---------- output ----------
print(f"temperature: {temperature:.0f} K")
print(f"kT: {kT:.5f} eV")
print(f"Xi: {xi:.1f} eV")
print(f"mass density: {density_si:.0f} kg/m^3")
print(f"sound speed: {sound_si:.0f} m/s")
print(f"rho v^2: {stiffness:.1f} eV/nm^3")
print(f"masses long, trans: {mass_long}, {mass_trans} m_e")
print(f"density-of-states mass: {mass:.4f} m_e")
print(f"hbar^2/m_e: {hbar2_me:.5f} eV nm^2")
print(f"K: {K:.4e} eV^2 nm^3")
print(f"electron energy 1.5 kT: {energy:.5f} eV")
print(f"wave vector k: {k:.4f} 1/nm")
print(f"bulk g(E) per spin: {bulk_dos(energy):.4f} 1/(eV nm^3)")
print(f"golden-rule hbar/tau: {gamma*1e3:.4f} meV")
print(f"golden-rule 1/tau: {gamma*const.e/const.hbar:.3e} 1/s")
print(f"tau: {const.hbar/(gamma*const.e)*1e12:.4f} ps")
for a, r, s in zip(spacings, ratios, edge_shift):
    print(f"a={a} nm: D={K/a**3:.4e} eV^2")
    print(f"  grid/golden rate={r:.5f}, 1+(ka)^2/8={1+(k*a)**2/8:.5f}")
    print(f"  band-edge shift={s*1e3:.2f} meV")
print(f"lattice integral W: {W:.6f}")
print(f"random-potential Sigma/(D G), k=0: {sigma_ratio[0]:.3f}")
print(f"same, k=(pi/a,0,0): {sigma_ratio[1]:.3f}")
print(f"phonon energy at q=2k: {2*k*hbar_v*1e3:.2f} meV")
print(f"inelastic/elastic rate: {inelastic_ratio:.4f}")
print(f"300 K, a=0.5 nm: on-site corr./D: {corr_room[0,0,0]:.4f}")
print(f"300 K, a=0.5 nm: neighbour corr./D: {corr_room[1,0,0]:.4f}")
print(f"ellipsoid on 0.5 nm grid/golden: {ellipsoid_ratio:.4f}")
print(f"non-parabolicity alpha: {alpha} 1/eV")
print(f"non-parabolic/parabolic rate: {nonpar_ratio:.4f}")
print(f"tensor Xi_d, Xi_u: {xi_d}, {xi_u} eV")
print(f"transverse sound speed: {sound_t_si:.0f} m/s")
print(f"direction-averaged tensor/scalar rate: {tensor_ratio:.3f}")
print(f"g-phonon: {g_quantum*1e3:.0f} meV, {g_coupling:.0f} eV/nm")
print(f"g-phonon/acoustic rate at 1.5 kT: {g_ratio:.3f}")
print(f"g-phonon/acoustic rate at {E_high} eV: {g_ratio_high:.3f}")
print(f"Gamma/E: {gamma/energy:.4f}")
print(f"1 - self-consistent/golden rate (continuum, no crossed diagrams): {1-scba_ratio:.2e}")
print("all assertions hold")
```

Output:

```
temperature: 300 K
kT: 0.02585 eV
Xi: 9.0 eV
mass density: 2330 kg/m^3
sound speed: 9000 m/s
rho v^2: 1178.0 eV/nm^3
masses long, trans: 0.92, 0.19 m_e
density-of-states mass: 0.3214 m_e
hbar^2/m_e: 0.07620 eV nm^2
K: 1.7777e-03 eV^2 nm^3
electron energy 1.5 kT: 0.03878 eV
wave vector k: 0.5720 1/nm
bulk g(E) per spin: 0.1222 1/(eV nm^3)
golden-rule hbar/tau: 1.3653 meV
golden-rule 1/tau: 2.074e+12 1/s
tau: 0.4821 ps
a=0.25 nm: D=1.1377e-01 eV^2
  grid/golden rate=1.00256, 1+(ka)^2/8=1.00256
  band-edge shift=-15.16 meV
a=0.5 nm: D=1.4221e-02 eV^2
  grid/golden rate=1.01034, 1+(ka)^2/8=1.01022
  band-edge shift=-7.58 meV
a=1.0 nm: D=1.7777e-03 eV^2
  grid/golden rate=1.04283, 1+(ka)^2/8=1.04090
  band-edge shift=-3.79 meV
a=2.0 nm: D=2.2221e-04 eV^2
  grid/golden rate=1.20054, 1+(ka)^2/8=1.16358
  band-edge shift=-1.90 meV
lattice integral W: 0.505462
random-potential Sigma/(D G), k=0: 0.998+0.001j
same, k=(pi/a,0,0): 0.998+0.004j
phonon energy at q=2k: 6.78 meV
inelastic/elastic rate: 0.9933
300 K, a=0.5 nm: on-site corr./D: 1.1669
300 K, a=0.5 nm: neighbour corr./D: -0.0331
ellipsoid on 0.5 nm grid/golden: 1.0141
non-parabolicity alpha: 0.5 1/eV
non-parabolic/parabolic rate: 1.0488
tensor Xi_d, Xi_u: 1.1, 10.5 eV
transverse sound speed: 5300 m/s
direction-averaged tensor/scalar rate: 1.278
g-phonon: 62 meV, 110 eV/nm
g-phonon/acoustic rate at 1.5 kT: 0.264
g-phonon/acoustic rate at 0.1 eV: 1.317
Gamma/E: 0.0352
1 - self-consistent/golden rate (continuum, no crossed diagrams): 3.87e-05
all assertions hold
```
